# Many-Body Dispersion: Stable Modes, Imaginary Modes and the Pairwise Limit: test program

```python
"""Many-body dispersion (MBD) from coupled oscillators.
Result under test: with V_ij = w_i^2 delta_ij + w_i w_j sqrt(a_i a_j) T_ij,
   E = (1/2) sum_k sqrt(lambda_k) - (3/2) sum_i w_i,  valid only if all lambda_k > 0.
E tends to the London pair sum when ALL distances grow; two rigid bodies drawn apart
tend instead to -C/R^6 with C built from their dressed polarizabilities.
Symbols: a = static polarizability (a volume), w = oscillator energy (hbar*omega),
T = dipole tensor (1-3nn)/r^3, lambda_k = eigenvalues of V (squared mode energies).
The formulas hold in any energy and length unit: model tests use Ry and bohr,
the grain example uses eV and nm."""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import erf

pi = np.pi


def dipole_tensor(pos, widths=None):
    """3N x 3N coupling; point dipoles, or Gaussian dipoles if widths are given."""
    n = len(pos)
    diff = pos[:, None] - pos[None]
    r = np.linalg.norm(diff, axis=2)
    np.fill_diagonal(r, 1.0)
    unit = diff / r[..., None]
    nn = unit[..., :, None] * unit[..., None, :]
    r4 = r[..., None, None]
    T = (np.eye(3) - 3 * nn) / r4**3
    if widths is not None:
        s = np.sqrt(widths[:, None]**2 + widths[None]**2)[..., None, None]
        z = r4 / s
        gauss = np.exp(-z**2)
        T = (erf(z) - 2 * z / np.sqrt(pi) * gauss) * T \
            + nn * 4 / (np.sqrt(pi) * s**3) * gauss
    T[np.arange(n), np.arange(n)] = 0.0
    return T.transpose(0, 2, 1, 3).reshape(3 * n, 3 * n)


def stiffness(pos, alpha, omega, widths=None):
    w = np.repeat(omega, 3)
    c = w * np.repeat(np.sqrt(alpha), 3)
    return np.diag(w**2) + c[:, None] * dipole_tensor(pos, widths) * c[None]


def mode_squares(pos, alpha, omega, widths=None):
    return np.linalg.eigvalsh(stiffness(pos, alpha, omega, widths))


def mbd_energy(pos, alpha, omega, widths=None):
    lam = mode_squares(pos, alpha, omega, widths)
    if lam[0] <= 1e-12 * lam[-1]:
        raise ArithmeticError("imaginary or zero mode: no dispersion energy exists")
    return 0.5 * np.sum(np.sqrt(lam)) - 1.5 * np.sum(omega)


def matched_widths(alpha):
    return (alpha / (3 * np.sqrt(pi / 2)))**(1 / 3)


def is_cholesky_stable(matrix):
    try:
        np.linalg.cholesky(matrix)
        return True
    except np.linalg.LinAlgError:
        return False


# ---- Pair: full quantum Hamiltonian in a number basis, Rydberg units (m=1/2, e^2=2)
w_pair = np.array([0.8, 1.2])
a_pair = 4 / w_pair**2
R_pair = 4.0
levels = 18
ladder = np.diag(np.sqrt(np.arange(1, levels)), 1)
x_hat = ladder + ladder.T
number = np.diag(np.arange(levels) + 0.5)
one = np.eye(levels)
E_fock = -1.5 * w_pair.sum()
for factor in (-2, 1, 1):
    H = w_pair[0] * np.kron(number, one) + w_pair[1] * np.kron(one, number)
    H = H + 2 * factor / R_pair**3 * np.kron(x_hat, x_hat) / np.sqrt(w_pair.prod())
    E_fock += np.linalg.eigvalsh(H)[0]
pos_pair = np.array([[0, 0, 0], [0, 0, R_pair]])
E_pair = mbd_energy(pos_pair, a_pair, w_pair)
assert abs(E_fock - E_pair) < 1e-8
print(f"Pair: w = {w_pair[0]}, {w_pair[1]} Ry; R = {R_pair} bohr")
print(f"Pair polarizabilities: {a_pair[0]:.4f}, {a_pair[1]:.4f} bohr^3")
print(f"Pair energy, modes: {E_pair:.8f} Ry; number basis: {E_fock:.8f} Ry")

# ---- Trimer: frequency integral, pair limit and triple-dipole correction
shape = np.array([[0, 0, 0], [1, 0, 0], [0.3, 0.9, 0.2]])
a3 = np.array([10.0, 6.0, 14.0])
w3 = np.array([0.8, 1.2, 0.6])
T5 = dipole_tensor(5 * shape)


def log_det(u):
    root = np.repeat(np.sqrt(a3 / (1 + (u / w3)**2)), 3)
    return np.linalg.slogdet(np.eye(9) + root[:, None] * T5 * root)[1]


E_int5 = quad(log_det, 0, np.inf, epsabs=1e-11)[0] / (2 * pi)
assert abs(E_int5 - mbd_energy(5 * shape, a3, w3)) < 1e-8


def london_sum(pos, a, w):
    return sum(-1.5 * a[i] * a[j] * w[i] * w[j] / (w[i] + w[j])
               / np.linalg.norm(pos[i] - pos[j])**6
               for i in range(len(a)) for j in range(i))


print("Trimer: polarizabilities", a3, "bohr^3; energies", w3, "Ry")
departure = {}
for scale in (5, 10, 20, 40):
    E_mb = mbd_energy(scale * shape, a3, w3)
    E_2 = london_sum(scale * shape, a3, w3)
    departure[scale] = E_mb / E_2 - 1
    print(f"  scale {scale} bohr: MBD {E_mb:.5e} Ry, pair sum {E_2:.5e} Ry, "
          f"MBD/pair-1 = {departure[scale]:.3e}")
assert abs(departure[20] / departure[40] / 8 - 1) < 0.05
C9 = 3 / pi * quad(lambda u: np.prod(a3 / (1 + (u / w3)**2)), 0, np.inf)[0]
p = 40 * shape
sides = [p[1] - p[0], p[2] - p[1], p[0] - p[2]]
lengths = [np.linalg.norm(s) for s in sides]
cosines = [-sides[i] @ sides[i - 1] / lengths[i] / lengths[i - 1] for i in range(3)]
E_triple = C9 * (1 + 3 * np.prod(cosines)) / np.prod(lengths)**3
E_rest = mbd_energy(p, a3, w3) - london_sum(p, a3, w3)
assert abs(E_rest / E_triple - 1) < 0.02
print(f"  at 40 bohr: MBD minus pairs {E_rest:.3e} Ry, triple-dipole {E_triple:.3e} Ry")

# ---- Imaginary modes: threshold, and two detectors that fail
R_found = brentq(lambda R: mode_squares(np.array([[0, 0, 0], [0, 0, R]]),
                                        a_pair, w_pair)[0], 1.0, 6.0)
R_law = (4 * a_pair.prod())**(1 / 6)
assert abs(R_found - R_law) < 1e-8
print(f"Pair instability distance: found {R_found:.5f}, formula {R_law:.5f} bohr")
bad = np.array([[0, 0, 0], [0, 0, 15**(1 / 3)]])
a_bad, w_bad = np.full(2, 10.0), np.ones(2)
lam_bad = mode_squares(bad, a_bad, w_bad)
assert np.sum(lam_bad < 0) == 1
T_bad = dipole_tensor(bad)


def log_abs_det(u):
    return np.linalg.slogdet(np.eye(6) + 10 / (1 + u * u) * T_bad)[1]


kappa = np.sqrt(-lam_bad[0])
pieces = [(0, kappa), (kappa, 2 * kappa), (2 * kappa, np.inf)]
E_silent = sum(quad(log_abs_det, lo, hi, limit=200)[0] for lo, hi in pieces) / (2 * pi)
E_dropped = 0.5 * np.sum(np.sqrt(lam_bad[lam_bad > 0])) - 3.0
assert abs(E_silent - E_dropped) < 1e-5
print(f"Unstable pair (10 bohr^3, 1 Ry, R = {bad[1, 2]:.4f} bohr): "
      f"lowest lambda {lam_bad[0]:.4f} Ry^2")
print(f"  ln|det| integral {E_silent:.5f} Ry; bad mode dropped {E_dropped:.5f} Ry")
two_bad = np.vstack([bad, bad + [50, 0, 0]])
V_two = stiffness(two_bad, np.full(4, 10.0), np.ones(4))
det_sign = np.linalg.slogdet(V_two)[0]
n_two = np.sum(np.linalg.eigvalsh(V_two) < 0)
assert det_sign > 0 and n_two == 2
print(f"Two such pairs: {n_two} imaginary modes, determinant sign {det_sign:+.0f}")

# ---- Gaussian dipoles: tensor by finite differences, then guaranteed stability
s_test = np.array([0.5, 0.7])
r0 = np.array([0.6, -0.3, 0.5])
s_both = np.sqrt(np.sum(s_test**2))
h = 1e-3


def cloud_potential(v):
    d = np.linalg.norm(v)
    return erf(d / s_both) / d


T_fd = np.zeros((3, 3))
for i in range(3):
    for j in range(3):
        ei, ej = h * np.eye(3)[i], h * np.eye(3)[j]
        T_fd[i, j] = -(cloud_potential(r0 + ei + ej) - cloud_potential(r0 + ei - ej)
                       - cloud_potential(r0 - ei + ej)
                       + cloud_potential(r0 - ei - ej)) / (4 * h * h)
T_cloud = dipole_tensor(np.array([r0, 0 * r0]), s_test)[:3, 3:]
assert np.allclose(T_fd, T_cloud, atol=1e-4)
near = np.array([[0, 0, 0], [0, 0, 0.005]])
T_self = dipole_tensor(near, matched_widths(np.ones(2)))[:3, 3:]
assert np.allclose(T_self, np.eye(3), atol=1e-3)   # self term equals 1/alpha

rng = np.random.default_rng(7)
trials = 60
unstable = {"point": 0, "half": 0, "matched": 0}
for _ in range(trials):
    pos = 3 * rng.random((12, 3))
    alpha = 0.5 + rng.random(12)
    omega = 0.5 + 1.5 * rng.random(12)
    V = stiffness(pos, alpha, omega)
    negative = np.sum(np.linalg.eigvalsh(V) < 0)
    assert negative == np.sum(mode_squares(pos, alpha, np.ones(12)) < 0)
    assert is_cholesky_stable(V) == (negative == 0)
    sig = matched_widths(alpha)
    unstable["point"] += negative > 0
    unstable["half"] += mode_squares(pos, alpha, omega, sig / 2)[0] < 0
    unstable["matched"] += mode_squares(pos, alpha, omega, sig)[0] < 0
assert unstable["matched"] == 0 and unstable["point"] > 0 and unstable["half"] > 0
print(f"Dense random clusters unstable, of {trials}: point {unstable['point']}, "
      f"half width {unstable['half']}, matched width {unstable['matched']}")

# ---- Grain example in eV and nm: rough TiO2-like inputs
cell, eps_opt, OMEGA = 0.315, 6.0, 9.0
# in-plane lattice field of a uniformly polarized slab must be 4 pi/3 (cell = 1)
reach = 200
gx, gy = np.meshgrid(np.arange(-reach, reach + 1), np.arange(-reach, reach + 1))
lattice_field = 0.0
for layer in range(-3, 4):
    r2 = (gx**2 + gy**2 + layer**2).astype(float)
    keep = (gx**2 + gy**2 <= reach**2) & (r2 > 0)
    lattice_field += np.sum((3 * gx[keep]**2 - r2[keep]) / r2[keep]**2.5) + pi / reach
assert abs(lattice_field - 4 * pi / 3) < 2e-3


def site_alpha(eps):
    return 3 * cell**3 / (4 * pi) * (eps - 1) / (eps + 2)


ALPHA = site_alpha(eps_opt)


def make_grain(nx, ny, nz):
    grid = np.array([[i, j, k] for i in range(nx) for j in range(ny)
                     for k in range(nz)], float)
    return cell * (grid - grid.mean(axis=0))


def joined(grain, shift):
    return np.vstack([grain, grain + np.asarray(shift)])


def interaction(grain, shift, alpha=ALPHA, smeared=False):
    n = len(grain)
    a, w = np.full(2 * n, alpha), np.full(2 * n, OMEGA)
    s = matched_widths(a) if smeared else None
    s_one = s[:n] if smeared else None
    return mbd_energy(joined(grain, shift), a, w, s) \
        - 2 * mbd_energy(grain, a[:n], w[:n], s_one)


def power_sum(grain, shift, power):
    d = np.linalg.norm(grain[:, None] - grain[None] - np.asarray(shift), axis=2)
    return np.sum(d**-float(power))


def grain_modes(grain):
    n = len(grain)
    return np.linalg.eigh(stiffness(grain, np.full(n, ALPHA), np.full(n, OMEGA)))


def two_body_integral(grain, shift):
    """Interaction without subtraction of large totals."""
    lam, U = grain_modes(grain)
    m = 3 * len(grain)
    W = ALPHA * OMEGA**2 * U.T @ dipole_tensor(joined(grain, shift))[:m, m:] @ U
    nodes, weights = np.polynomial.legendre.leggauss(24)
    total = 0.0
    for t, g in zip(nodes, weights):
        u = OMEGA * (1 + t) / (1 - t)
        d = 1 / np.sqrt(lam + u * u)
        sv = np.linalg.svd(d[:, None] * W * d, compute_uv=False)
        total += g * 2 * OMEGA / (1 - t)**2 * np.sum(np.log1p(-sv**2))
    return total / (2 * pi)


def dressed_C6(grain, axis):
    lam, U = grain_modes(grain)
    e = np.sqrt(lam)
    kernel = 1 / (e[:, None] * e * (e[:, None] + e))
    total = 0.0
    for c in range(3):
        f = ALPHA * OMEGA**2 * U[c::3].sum(axis=0)**2
        total += (4 if c == axis else 1) * (f @ kernel @ f) * pi / 2
    return total / (2 * pi)


cube, rod = make_grain(4, 4, 4), make_grain(2, 2, 16)
n_site = len(cube)
C6_site = 0.75 * ALPHA**2 * OMEGA
print(f"Grain inputs: cell {cell} nm, optical permittivity {eps_opt}, "
      f"oscillator {OMEGA} eV, {n_site} sites")
print(f"Site polarizability {ALPHA:.6f} nm^3; site C6 {C6_site:.4e} eV nm^6")
lam_cube = grain_modes(cube)[0]
print(f"Softest mode of one cube {np.sqrt(lam_cube[0]):.3f} eV; polarizability "
      f"could grow by factor {1 / (1 - lam_cube[0] / OMEGA**2):.3f}")


def cube_shift(d):
    return np.array([0, 0, 3 * cell + d])


print("Cube-cube energies against spacing d of the facing atomic planes:")
E_cube = {}
for d in (cell, 0.48, 0.7, 1.0, 3.0, 10.0):
    E_cube[d] = interaction(cube, cube_shift(d))
    E_2 = -C6_site * power_sum(cube, cube_shift(d), 6)
    print(f"  d {d:.3f} nm: MBD {E_cube[d]:.4e} eV, pair sum {E_2:.4e} eV, "
          f"ratio {E_cube[d] / E_2:.4f}")
for d in (0.48, 3.0):
    assert abs(two_body_integral(cube, cube_shift(d)) / E_cube[d] - 1) < 1e-5
Ry_eV = sc.physical_constants["Rydberg constant times hc in eV"][0]
print(f"Contact (d = 0.48 nm): {E_cube[0.48]:.4f} eV = {E_cube[0.48] / Ry_eV:.5f} Ry")

far = 200.0
C6_bare = n_site**2 * C6_site
print(f"Bare C6 of any two {n_site}-site grains: {C6_bare:.4f} eV nm^6")
ratios = {}
for label, body, axis in (("cubes", cube, 2), ("rods end-on", rod, 2),
                          ("rods side-on", rod, 0)):
    C6_far = -two_body_integral(body, far * np.eye(3)[axis]) * far**6
    C6_dr = dressed_C6(body, axis)
    assert abs(C6_far / C6_dr - 1) < 5e-3
    ratios[label] = C6_dr / C6_bare
    print(f"  {label}: dressed C6 {C6_dr:.4f}, from energy at {far:.0f} nm {C6_far:.4f} "
          f"eV nm^6; dressed/bare {ratios[label]:.4f}")
assert ratios["rods end-on"] > 1.2
E_stable = two_body_integral(cube, [0, 0, far])
E_subtract = interaction(cube, [0, 0, far])
assert abs(E_subtract / E_stable - 1) > 0.5
print(f"Cubes at {far:.0f} nm: integral {E_stable:.3e} eV, "
      f"subtracted totals {E_subtract:.3e} eV")

# ---- Where point dipoles fail on approach, and the cure
a_all, w_all = np.full(2 * n_site, ALPHA), np.full(2 * n_site, OMEGA)


def approach_modes(d):
    return mode_squares(joined(cube, cube_shift(d)), a_all, w_all)


d_crit = brentq(lambda d: approach_modes(d)[0], 0.15, cell, xtol=1e-6)
d_pair = (2 * ALPHA)**(1 / 3)
assert d_crit > d_pair
print(f"Cubes turn unstable at d = {d_crit:.4f} nm; isolated site pair {d_pair:.4f} nm")
lam_close = approach_modes(0.20)
E_false = 0.5 * np.sum(np.sqrt(np.maximum(lam_close, 0))) - 1.5 * w_all.sum() \
    - 2 * mbd_energy(cube, a_all[:n_site], w_all[:n_site])
caught = False
try:
    interaction(cube, cube_shift(0.20))
except ArithmeticError:
    caught = True
assert caught and np.sum(lam_close < 0) > 0
E_gauss = interaction(cube, cube_shift(0.20), smeared=True)
print(f"At d = 0.20 nm: {np.sum(lam_close < 0)} imaginary modes; false energy "
      f"{E_false:.3f} eV; Gaussian dipoles {E_gauss:.3f} eV")

# ---- Sizes of neglected effects
E_c = E_cube[0.48]
E_smear = interaction(cube, cube_shift(0.48), smeared=True)
E_eps7 = interaction(cube, cube_shift(0.48), alpha=site_alpha(7.0))
print(f"Contact energy with Gaussian dipoles {E_smear:.4f} eV; "
      f"with permittivity 7 {E_eps7:.4f} eV")
step = 1e-3
slope_E = (interaction(cube, cube_shift(0.48 + step))
           - interaction(cube, cube_shift(0.48 - step))) / (2 * step)
slope_12 = (power_sum(cube, cube_shift(0.48 + step), 12)
            - power_sum(cube, cube_shift(0.48 - step), 12)) / (2 * step)
E_rep = -slope_E / slope_12 * power_sum(cube, cube_shift(0.48), 12)
print(f"r^-12 repulsion balancing the force at contact: {E_rep:.4f} eV, "
      f"{E_rep / abs(E_c):.3f} of the attraction")


def li3(x):
    s = np.arange(1, 200)
    return np.sum(x**s / s**3)


def hamaker(x0, eps_medium):
    def integrand(u):
        x = x0 / (1 + (u / OMEGA)**2)
        e1, e3 = (1 + 2 * x) / (1 - x), eps_medium(u)
        return li3(((e1 - e3) / (e1 + e3))**2)
    return 3 / (4 * pi) * quad(integrand, 0, np.inf, epsabs=1e-14)[0]


x_thin = 1e-3
A_thin = pi**2 * 0.75 * OMEGA * (3 * x_thin / (4 * pi))**2
assert abs(hamaker(x_thin, lambda u: 1.0) / A_thin - 1) < 5e-3
x_opt = (eps_opt - 1) / (eps_opt + 2)
water_n2, water_energy = 1.78, 12.0
A_vac = hamaker(x_opt, lambda u: 1.0)
A_wat = hamaker(x_opt, lambda u: 1 + (water_n2 - 1) / (1 + (u / water_energy)**2))
print(f"Water inputs: optical permittivity {water_n2}, oscillator {water_energy} eV")
print(f"Hamaker constant: vacuum {A_vac:.4f} eV, water {A_wat:.4f} eV, "
      f"ratio {A_wat / A_vac:.3f}")
temperature, eps_water, eps_static = 298.0, 80.0, 100.0
kT = sc.k * temperature / sc.e
A_zero = 0.75 * kT * li3(((eps_static - eps_water) / (eps_static + eps_water))**2)
soft = np.sqrt(approach_modes(0.48)[0])
print(f"kT at {temperature:.0f} K {kT:.5f} eV; softest contact mode {soft:.3f} eV "
      f"= {soft / kT:.0f} kT")
print(f"Zero-frequency Hamaker term in water (static {eps_static:.0f}, "
      f"{eps_water:.0f}): {A_zero:.2e} eV")
hbar_c = sc.hbar * sc.c / sc.e * 1e9


def retardation_factor(R):
    def g(x):
        poly = 1 + 2 * x + 5 * x**2 / 3 + 2 * x**3 / 3 + x**4 / 3
        return np.exp(-2 * x) * poly / (1 + (hbar_c * x / (R * OMEGA))**2)**2
    return hbar_c / R * quad(g, 0, 60, limit=200)[0] / (pi * OMEGA / 4)


R_big = 1e5
assert abs(retardation_factor(R_big) * C6_site / R_big**6
           / (23 * hbar_c * ALPHA**2 / (4 * pi * R_big**7)) - 1) < 1e-3
R_row = cube_shift(10.0)[2]
print(f"Retardation factor at d = 10 nm (centres {R_row:.3f} nm): "
      f"{retardation_factor(R_row):.4f}")
zeta, salt = 0.030, 1.0          # volt; mol/m^3 of 1:1 salt
debye = np.sqrt(eps_water * sc.epsilon_0 * sc.k * temperature
                / (2 * sc.N_A * salt * sc.e**2)) * 1e9
radius = (3 * n_site * cell**3 / (4 * pi))**(1 / 3)
R_dl = cube_shift(1.0)[2]
E_dl = 4 * pi * eps_water * sc.epsilon_0 * zeta**2 * radius**2 / R_dl * 1e-9 / sc.e \
    * np.exp(-(R_dl - 2 * radius) / debye)
print(f"Double layer: surface potential {zeta * 1e3:.0f} mV, salt {salt:.0f} mol/m^3, "
      f"Debye length {debye:.2f} nm, radius {radius:.3f} nm")
print(f"At d = 1 nm: double layer (undisturbed spheres superposed, potential not held fixed) +{E_dl:.4f} eV; dispersion scaled to water "
      f"{E_cube[1.0] * A_wat / A_vac:.4f} eV")
print("every check passed")
```

Output:

```
Pair: w = 0.8, 1.2 Ry; R = 4.0 bohr
Pair polarizabilities: 6.2500, 2.7778 bohr^3
Pair energy, modes: -0.00306389 Ry; number basis: -0.00306389 Ry
Trimer: polarizabilities [10.  6. 14.] bohr^3; energies [0.8 1.2 0.6] Ry
  scale 5 bohr: MBD -9.58780e-03 Ry, pair sum -9.65329e-03 Ry, MBD/pair-1 = -6.785e-03
  scale 10 bohr: MBD -1.50512e-04 Ry, pair sum -1.50833e-04 Ry, MBD/pair-1 = -2.130e-03
  scale 20 bohr: MBD -2.35609e-06 Ry, pair sum -2.35676e-06 Ry, MBD/pair-1 = -2.868e-04
  scale 40 bohr: MBD -3.68231e-08 Ry, pair sum -3.68244e-08 Ry, MBD/pair-1 = -3.616e-05
  at 40 bohr: MBD minus pairs 1.332e-12 Ry, triple-dipole 1.334e-12 Ry
Pair instability distance: found 2.02740, formula 2.02740 bohr
Unstable pair (10 bohr^3, 1 Ry, R = 2.4662 bohr): lowest lambda -0.3333 Ry^2
  ln|det| integral -0.36789 Ry; bad mode dropped -0.36789 Ry
Two such pairs: 2 imaginary modes, determinant sign +1
Dense random clusters unstable, of 60: point 60, half width 60, matched width 0
Grain inputs: cell 0.315 nm, optical permittivity 6.0, oscillator 9.0 eV, 64 sites
Site polarizability 0.004664 nm^3; site C6 1.4681e-04 eV nm^6
Softest mode of one cube 4.918 eV; polarizability could grow by factor 1.426
Cube-cube energies against spacing d of the facing atomic planes:
  d 0.315 nm: MBD -4.2959e+00 eV, pair sum -3.9650e+00 eV, ratio 1.0835
  d 0.480 nm: MBD -5.8742e-01 eV, pair sum -6.3945e-01 eV, ratio 0.9186
  d 0.700 nm: MBD -1.2351e-01 eV, pair sum -1.3626e-01 eV, ratio 0.9065
  d 1.000 nm: MBD -2.8788e-02 eV, pair sum -3.0875e-02 eV, ratio 0.9324
  d 3.000 nm: MBD -2.0900e-04 eV, pair sum -2.0275e-04 eV, ratio 1.0308
  d 10.000 nm: MBD -3.8726e-07 eV, pair sum -3.6084e-07 eV, ratio 1.0732
Contact (d = 0.48 nm): -0.5874 eV = -0.04317 Ry
Bare C6 of any two 64-site grains: 0.6013 eV nm^6
  cubes: dressed C6 0.6497, from energy at 200 nm 0.6497 eV nm^6; dressed/bare 1.0804
  rods end-on: dressed C6 1.6460, from energy at 200 nm 1.6491 eV nm^6; dressed/bare 2.7373
  rods side-on: dressed C6 0.7306, from energy at 200 nm 0.7304 eV nm^6; dressed/bare 1.2150
Cubes at 200 nm: integral -1.015e-14 eV, subtracted totals -6.821e-13 eV
Cubes turn unstable at d = 0.2471 nm; isolated site pair 0.2105 nm
At d = 0.20 nm: 15 imaginary modes; false energy -39.701 eV; Gaussian dipoles -10.142 eV
Contact energy with Gaussian dipoles -0.5518 eV; with permittivity 7 -0.6740 eV
r^-12 repulsion balancing the force at contact: 0.2330 eV, 0.397 of the attraction
Water inputs: optical permittivity 1.78, oscillator 12.0 eV
Hamaker constant: vacuum 1.0315 eV, water 0.4264 eV, ratio 0.413
kT at 298 K 0.02568 eV; softest contact mode 4.894 eV = 191 kT
Zero-frequency Hamaker term in water (static 100, 80): 2.38e-04 eV
Retardation factor at d = 10 nm (centres 10.945 nm): 0.9518
Double layer: surface potential 30 mV, salt 1 mol/m^3, Debye length 9.71 nm, radius 0.782 nm
At d = 1 nm: double layer (undisturbed spheres superposed, potential not held fixed) +0.0151 eV; dispersion scaled to water -0.0119 eV
every check passed
```
